# Convergence of predictor-corrector Schrödinger-Poisson iteration and density mixing in inversion layers: a numerical check

```python
"""Predictor-corrector Schrodinger-Poisson iteration versus density mixing.

Result under test: with K = Poisson operator plus hole response, X = exact
electron response and D = its frozen-state diagonal predictor,
  predictor-corrector error map: (K+D)^-1 (D-X), eigenvalues inside (-1, 1);
  density mixing with weight alpha: factors 1-alpha*(1+kappa), X v = kappa K v,
  so small errors all decay geometrically only for alpha < 2/(1+kappa_max).
Symbols: phi potential (V, zero in bulk), z depth (nm), q electron charge number
per mesh cell (nm^-2), V gate voltage from flat band, Fermi energy = 0.
Operators K, D, X carry the unit 1/nm (capacitance divided by eps0).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal, solveh_banded
from scipy.special import ai_zeros, expit

HB2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # eV nm^2
S = sc.e / sc.epsilon_0 * 1e9                         # V nm
CAP = sc.epsilon_0 * 1e11                             # 1/nm -> uF/cm^2
EPS_SI, EPS_OX, EPS_HK = 11.7, 3.9, 20.0
T_OX, T_HK = 0.5, 2.0                                 # nm
EOT = T_OX + T_HK * EPS_OX / EPS_HK
COX = EPS_OX / EOT
NA = 1e-3                                             # nm^-3
GAP, NV300 = 1.12, 2.7e-2                             # eV, nm^-3
DEPTH = 70.0                                          # nm
# confinement mass, in-plane density-of-states mass, number of valleys
LADDERS = [(0.916, 0.19, 2), (0.19, np.sqrt(0.19 * 0.916), 4)]
E_CUT = 1.1                                           # eV, empty states above


class Device:
    def __init__(self, cells, temperature=300.0):
        self.kT = sc.k * temperature / sc.e
        nv = NV300 * (temperature / 300.0)**1.5
        self.ec = GAP - self.kT * np.log(nv / NA)
        u = np.linspace(0, 1, cells + 1)
        self.z = DEPTH * np.expm1(4 * u) / np.expm1(4)
        self.h = np.diff(self.z)
        self.w = np.zeros(cells + 1)
        self.w[:-1] += self.h / 2
        self.w[1:] += self.h / 2
        bond = EPS_SI / self.h
        self.diag = np.zeros(cells + 1)
        self.diag[:-1] += bond
        self.diag[1:] += bond
        self.diag[0] += COX
        self.off = -bond

    def states(self, phi, keep_all=False):
        """Subband energies and orthonormal vectors on the interior nodes."""
        result = []
        w = self.w[1:-1]
        for mz, md, valleys in LADDERS:
            t = HB2M / mz / self.h
            d = (t[:-1] + t[1:]) / w + self.ec - phi[1:-1]
            energy, c = eigh_tridiagonal(d, -t[1:-1] / np.sqrt(w[:-1] * w[1:]))
            if not keep_all:
                m = np.count_nonzero(energy < E_CUT)
                energy, c = energy[:m], c[:, :m]
            result.append((valleys * md / (2 * np.pi * HB2M), energy, c))
        return result

    def charge(self, states, shift=None):
        """Cell charges with frozen states and a local potential shift."""
        if shift is None:
            shift = np.zeros_like(self.z)
        q, dq = np.zeros_like(self.z), np.zeros_like(self.z)
        for dos, energy, c in states:
            x = (shift[1:-1, None] - energy[None, :]) / self.kT
            q[1:-1] += (dos * self.kT * np.logaddexp(0, x) * c**2).sum(1)
            dq[1:-1] += (dos * expit(x) * c**2).sum(1)
        return q, dq

    def poisson(self, V, phi, charge_of):
        """Damped Newton solution; charge_of(phi) returns charge and slope."""
        def residual(f):
            q, dq = charge_of(f)
            holes = self.w * NA * np.exp(np.minimum(-f / self.kT, 200.0))
            r = self.diag * f + S * (q + self.w * NA - holes)
            r[:-1] += self.off * f[1:]
            r[1:] += self.off * f[:-1]
            r[0] -= COX * V
            return r, self.diag + S * (dq + holes / self.kT)
        r, jac = residual(phi)
        for _ in range(200):
            band = np.zeros((2, len(phi)))
            band[0], band[1, :-1] = jac, self.off
            step = solveh_banded(band, -r, lower=True)
            if np.max(abs(step)) < 1e-11:
                return phi + step
            t = 1.0
            while True:
                trial = phi + t * step
                r_new, jac_new = residual(trial)
                if np.linalg.norm(r_new) <= np.linalg.norm(r) or t < 1e-5:
                    break
                t /= 2
            phi, r, jac = trial, r_new, jac_new
        return phi

    def pc_step(self, V, phi):
        st = self.states(phi)
        return self.poisson(V, phi, lambda f: self.charge(st, f - phi))

    def pc_solve(self, V, phi):
        history = []
        for _ in range(60):
            new = self.pc_step(V, phi)
            change = np.max(abs(new - phi))
            phi = new
            history.append(phi)
            if change < 1e-9:
                break
        assert change < 1e-9, "predictor-corrector did not converge"
        return phi, history

    def fixed_charge_potential(self, V, phi, q):
        return self.poisson(V, phi, lambda f: (q, np.zeros_like(q)))

    def mixing(self, V, phi, alpha, ref, limit, q=None, target=1e-6):
        """Errors against ref; one Schrodinger solution per entry."""
        if q is None:
            q = self.charge(self.states(phi))[0]
        errors = []
        while True:
            phi = self.fixed_charge_potential(V, phi, q)
            errors.append(np.max(abs(phi - ref)))
            if errors[-1] < target or len(errors) == limit:
                return errors
            q = (1 - alpha) * q + alpha * self.charge(self.states(phi))[0]

    def operators(self, phi):
        """Dense K, D and X at the potential phi."""
        K = np.diag(self.diag) + np.diag(self.off, 1) + np.diag(self.off, -1)
        K += np.diag(S * self.w * NA / self.kT * np.exp(-phi / self.kT))
        st = self.states(phi, keep_all=True)
        D = np.diag(S * self.charge(st)[1])
        X = np.zeros_like(K)
        for dos, energy, c in st:
            m = np.count_nonzero(energy < E_CUT)
            occ = dos * self.kT * np.logaddexp(0, -energy / self.kT)
            gap = energy[None, :] - energy[:m, None]
            drop = occ[:m, None] - occ[None, :]
            k = np.arange(m)
            gap[k, k] = 1.0
            drop[k, k] = dos * expit(-energy[:m] / self.kT)
            weight = drop / gap
            weight[:, m:] *= 2        # pairs counted once, both orders needed
            for i in range(len(c)):
                pair = c * c[i]
                X[i + 1, 1:-1] += S * ((pair[:, :m] @ weight) * pair).sum(1)
        return K, D, (X + X.T) / 2


def count(errors, target=1e-6):
    hit = [i + 1 for i, e in enumerate(errors) if e < target]
    return str(hit[0]) if hit else "not reached in %d" % len(errors)


dev = Device(180)
z = dev.z

# Schrodinger solver against the Airy levels of a triangular well
field = 0.1
for (mz, _, _), (_, energy, _) in zip(LADDERS, dev.states(1.0 - field * z)):
    airy = -ai_zeros(2)[0] * (HB2M / mz * field**2)**(1 / 3)
    assert np.allclose(energy[:2] - dev.ec + 1.0, airy, rtol=3e-3)

# Self-consistent solutions from weak to strong inversion
start = dev.fixed_charge_potential(1.0, np.zeros_like(z), np.zeros_like(z))
phi_low, _ = dev.pc_solve(1.0, start)
phi_mid, _ = dev.pc_solve(1.5, phi_low)
phi_near, _ = dev.pc_solve(1.95, phi_mid)
VH = 2.0
phi, cold_path = dev.pc_solve(VH, phi_low)
phi_warm, warm_path = dev.pc_solve(VH, phi_near)
assert np.max(abs(phi - phi_warm)) < 1e-7
pc_cold = [np.max(abs(f - phi)) for f in cold_path]
pc_warm = [np.max(abs(f - phi)) for f in warm_path]

print("EOT %.3f nm, C_ox %.3f uF/cm2" % (EOT, COX * CAP))
print("bulk Ec-EF %.4f eV, kT %.5f eV" % (dev.ec, dev.kT))

# Operator bounds and rates at three biases
for V, f in ((1.0, phi_low), (1.5, phi_mid), (VH, phi)):
    K, D, X = dev.operators(f)
    scale = D.max()
    assert np.linalg.eigvalsh(X).min() > -1e-9 * scale
    assert np.linalg.eigvalsh(2 * D - X).min() > -1e-9 * scale
    lam, lam_vec = eigh(D - X, K + D)
    kap, kap_vec = eigh(X, K)
    assert -1 < lam[0] and lam[-1] < 1
    st = dev.states(f)
    if V == 1.0:
        assert min(s[1][0] for s in st) > 0      # all levels above Fermi level
        assert np.linalg.eigvalsh(D - X).min() > -1e-9 * scale
    kmax = kap[-1]
    print("V=%.1f V: Ns %.3e cm^-2, Cq %.4g uF/cm2"
          % (V, dev.charge(st)[0].sum() * 1e14, np.trace(D) * CAP))
    print("  kappa_max %.4g, mixing limit alpha %.4f" % (kmax, 2 / (1 + kmax)))
    print("  best mixing alpha %.4f, rate %.4f"
          % (2 / (2 + kmax), kmax / (2 + kmax)))
    print("  PC eigenvalues: min %.3e, max %.3e" % (lam[0], lam[-1]))

# From here on K, D, X and the eigenpairs belong to the high bias
st = dev.states(phi)
q_star = dev.charge(st)[0]
a_limit, a_best = 2 / (1 + kmax), 2 / (2 + kmax)

# Exact response against recomputed densities for a non-uniform perturbation
probe = np.cos(1.3 * z) * np.exp(-z / 4)
eps = 1e-4
fd = (dev.charge(dev.states(phi + eps * probe))[0]
      - dev.charge(dev.states(phi - eps * probe))[0]) * S / (2 * eps)
assert np.linalg.norm(fd - X @ probe) < 1e-4 * np.linalg.norm(fd)

# Predictor: exact for a uniform shift, approximate for a tilt
shift = 0.02 * np.ones_like(z)
exact = dev.charge(dev.states(phi + shift))[0]
assert np.max(abs(exact - dev.charge(st, shift)[0])) < 1e-9 * exact.max()
tilt = 1e-4 * z
d_exact = dev.charge(dev.states(phi + tilt))[0] - q_star
d_pred = dev.charge(st, tilt)[0] - q_star
print("predictor error for a tilt about the interface: %.3f of the density change"
      % (abs(d_pred - d_exact).sum() / abs(d_exact).sum()))

# Actual predictor-corrector map on its predicted slowest error mode
j = np.argmax(abs(lam))
v = lam_vec[:, j] / np.max(abs(lam_vec[:, j]))
image = (dev.pc_step(VH, phi + eps * v) - dev.pc_step(VH, phi - eps * v)) / (2 * eps)
assert np.max(abs(image - lam[j] * v)) < 2e-3 * abs(lam[j])

# Actual density map on its predicted stiffest mode
v = kap_vec[:, -1] / np.max(abs(kap_vec[:, -1]))
dq = K @ v / S
out = []
for sign in (1, -1):
    f = dev.fixed_charge_potential(VH, phi, q_star + sign * eps * dq)
    out.append(dev.charge(dev.states(f))[0])
image = (out[0] - out[1]) / (2 * eps)
assert np.linalg.norm(image + kmax * dq) < 2e-3 * kmax * np.linalg.norm(dq)

# Mixing just below and just above the predicted stability limit
below = dev.mixing(VH, phi, 0.9 * a_limit, phi, 26, q=1.001 * q_star, target=0)
above = dev.mixing(VH, phi, 1.1 * a_limit, phi, 26, q=1.001 * q_star, target=0)
assert below[-1] < 0.1 * below[0] and above[-1] > 3 * above[0]
print("25 mixing steps, error growth: %.3e at 0.9 limit, %.3e at 1.1 limit"
      % (below[-1] / below[0], above[-1] / above[0]))

# Lower bound of kappa from a potential uniform over the inversion layer
inner = z <= 6.0
trial = np.ones_like(z)
trial[~inner] = -np.linalg.solve(K[np.ix_(~inner, ~inner)],
                                 K[np.ix_(~inner, inner)].sum(1))
load = trial @ K @ trial
n_dep = COX * (VH - phi[0]) / S - q_star.sum()
c_dep = EPS_SI / (n_dep / NA - 6.0)
assert abs(trial @ X @ trial / np.trace(D) - 1) < 0.02
assert abs(load / (COX + c_dep) - 1) < 0.03
assert kmax >= trial @ X @ trial / load
print("C_dep %.3f uF/cm2, Cq/(C_ox+C_dep) %.3f"
      % (c_dep * CAP, np.trace(D) / (COX + c_dep)))

# Gate capacitance: linear response against two separate bias solutions
source = np.zeros_like(z)
source[0] = COX
c_gate = COX * (1 - np.linalg.solve(K + X, source)[0])
dv = 0.01
up, down = dev.pc_solve(VH + dv, phi)[0], dev.pc_solve(VH - dv, phi)[0]
c_fd = COX * (1 - (up[0] - down[0]) / (2 * dv))
assert abs(c_gate / c_fd - 1) < 2e-3
print("gate capacitance %.4f (response), %.4f (bias change) uF/cm2"
      % (c_gate * CAP, c_fd * CAP))
print("silicon-side capacitance %.3f uF/cm2"
      % (COX * c_gate / (COX - c_gate) * CAP))

# Comparison of the two algorithms from identical starting potentials
limit = 150
mix_warm = dev.mixing(VH, phi_near, a_best, phi, limit)
mix_cold = dev.mixing(VH, phi_low, a_best, phi, limit)
mix_safe = dev.mixing(VH, phi_low, 0.1, phi, limit)
print("Schrodinger solutions to reach 1 uV at V=2.0 V:")
print("  PC from 1.95 V: %s; from 1.0 V: %s" % (count(pc_warm), count(pc_cold)))
print("  mixing, best alpha, from 1.95 V: %s" % count(mix_warm))
print("  mixing, best alpha, from 1.0 V: %s" % count(mix_cold))
print("  mixing, alpha 0.1, from 1.0 V: %s" % count(mix_safe))
print("PC errors from 1.0 V (V):", " ".join("%.1e" % e for e in pc_cold[:8]))
print("mixing errors, best alpha, from 1.0 V, solutions 1,2,5,10,20,40 (V):")
print("  " + " ".join("%.1e" % mix_cold[i - 1] for i in (1, 2, 5, 10, 20, 40)
                       if i <= len(mix_cold)))

# Physical state and mesh error
fine = Device(360)
phi_fine, _ = fine.pc_solve(VH, np.interp(fine.z, z, phi))
ns = q_star.sum()
ns_fine = fine.charge(fine.states(phi_fine))[0].sum()
assert abs(ns_fine / ns - 1) < 2e-3
e0, e1 = st[0][1][:2]
e0p = st[1][1][0]
print("surface potential %.4f V, centroid %.3f nm"
      % (phi[0], (z * q_star).sum() / ns))
print("E0 %.4f, E1 %.4f, E0' %.4f eV (EF=0)" % (e0, e1, e0p))
print("depletion charge %.3e cm^-2; mesh change of Ns %.1e"
      % (n_dep * 1e14, abs(ns_fine / ns - 1)))

# Sizes of neglected effects; barriers and oxide masses are rough inputs
disp = COX * (VH - phi[0])
f_ox, f_hk = disp / EPS_OX, disp / EPS_HK
print("oxide fields: SiO2 %.2f, HfO2 %.2f MV/cm" % (10 * f_ox, 10 * f_hk))
B_OX, B_HK, M_OX, M_HK = 3.1, 1.5, 0.5, 0.2
edge = dev.ec - phi[0]
slope = np.gradient(-phi, z)[1:-1]
for name, (mz, _, _), (_, energy, c) in zip(("E0", "E0'"), LADDERS, st):
    wall_force = HB2M / mz * c[0, 0]**2 / dev.w[1] / dev.h[0]**2
    assert abs(wall_force / (c[:, 0]**2 @ slope) - 1) < 0.02
    decay = np.sqrt(HB2M / (M_OX * (B_OX - energy[0] + edge)))
    print("wall penetration lowers %s by about %.1f meV"
          % (name, 1e3 * wall_force * decay * M_OX / mz))
x1, x2 = np.linspace(0, T_OX, 201), np.linspace(0, T_HK, 201)
b1 = np.maximum(B_OX - (e0 - edge) - f_ox * x1, 0)
b2 = np.maximum(B_HK - (e0 - edge) - f_ox * T_OX - f_hk * x2, 0)
action = (np.sqrt(M_OX * b1 / HB2M).mean() * T_OX
          + np.sqrt(M_HK * b2 / HB2M).mean() * T_HK)
escape = np.exp(-2 * action) * (e1 - e0) * sc.e / sc.h
print("WKB escape rate %.1e 1/s, leakage %.1e A/cm2"
      % (escape, escape * ns * 1e14 * sc.e))
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / EPS_SI
peak = np.max(q_star[1:-1] / dev.w[1:-1])
zbar = (z * q_star).sum() / ns
print("local exchange at peak density, all electrons in the lower ladder: %.1f meV"
      % (-1e3 * coulomb * (3 * peak / (2 * np.pi))**(1 / 3)))
print("image potential at centroid for infinitely thick silicon dioxide, not this stack: %.1f meV"
      % (1e3 * coulomb / (4 * zbar) * (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX)))
print("nonparabolic DOS change at EF, 0.5/eV, without confinement energy: %.1f %%" % (100 * 2 * 0.5 * (-e0)))
hot = Device(180, 360.0)
phi_hot, _ = hot.pc_solve(VH, phi)
ns_hot = hot.charge(hot.states(phi_hot))[0].sum()
print("Ns change from 300 K to 360 K, gap and V from flat band fixed: %.2f %%" % (100 * (ns_hot / ns - 1)))
print("checks complete")
```

Output:

```
EOT 0.890 nm, C_ox 3.880 uF/cm2
bulk Ec-EF 1.0348 eV, kT 0.02585 eV
V=1.0 V: Ns 1.067e+08 cm^-2, Cq 0.000661 uF/cm2
  kappa_max 0.0002152, mixing limit alpha 1.9996
  best mixing alpha 0.9999, rate 0.0001
  PC eigenvalues: min 0.000e+00, max 6.351e-06
V=1.5 V: Ns 3.336e+12 cm^-2, Cq 15.9 uF/cm2
  kappa_max 5.06, mixing limit alpha 0.3300
  best mixing alpha 0.2833, rate 0.7167
  PC eigenvalues: min -6.519e-16, max 8.934e-02
V=2.0 V: Ns 1.147e+13 cm^-2, Cq 34.02 uF/cm2
  kappa_max 10.59, mixing limit alpha 0.1726
  best mixing alpha 0.1589, rate 0.8411
  PC eigenvalues: min -2.823e-16, max 1.264e-01
predictor error for a tilt about the interface: 0.115 of the density change
25 mixing steps, error growth: 3.895e-03 at 0.9 limit, 4.910e+01 at 1.1 limit
C_dep 0.323 uF/cm2, Cq/(C_ox+C_dep) 8.094
gate capacitance 2.7370 (response), 2.7370 (bias change) uF/cm2
silicon-side capacitance 9.291 uF/cm2
Schrodinger solutions to reach 1 uV at V=2.0 V:
  PC from 1.95 V: 4; from 1.0 V: 6
  mixing, best alpha, from 1.95 V: 58
  mixing, best alpha, from 1.0 V: 88
  mixing, alpha 0.1, from 1.0 V: 138
PC errors from 1.0 V (V): 1.4e-02 1.1e-03 1.3e-04 1.5e-05 1.8e-06 2.2e-07 2.6e-08 3.2e-09
mixing errors, best alpha, from 1.0 V, solutions 1,2,5,10,20,40 (V):
  6.1e-01 1.3e+00 1.2e+00 1.1e+00 2.4e-01 4.7e-03
surface potential 1.3689 V, centroid 1.240 nm
E0 -0.0580, E1 0.0666, E0' 0.0626 eV (EF=0)
depletion charge 3.811e+12 cm^-2; mesh change of Ns 4.7e-05
oxide fields: SiO2 7.09, HfO2 1.38 MV/cm
wall penetration lowers E0 by about 13.9 meV
wall penetration lowers E0' by about 41.8 meV
WKB escape rate 3.3e+07 1/s, leakage 6.1e+01 A/cm2
local exchange at peak density, all electrons in the lower ladder: -42.3 meV
image potential at centroid for infinitely thick silicon dioxide, not this stack: 12.4 meV
nonparabolic DOS change at EF, 0.5/eV, without confinement energy: 5.8 %
Ns change from 300 K to 360 K, gap and V from flat band fixed: 5.27 %
checks complete
```
